\section*{Deferred difference correction for the radial Schrödinger equation}

\section{What symmetry and dimensions allow}

Let $f$ be a smooth function sampled at points a distance $h$ apart. We want $f''$ from these samples by a linear rule that is the same at every point. Reversing the axis leaves $f''$ unchanged, so a rule that respects this symmetry can be built from even central differences. The first is
\begin{equation}
\delta^2 f(x)=f(x+h)-2f(x)+f(x-h),
\end{equation}
and $\delta^{2m}$ is its $m$-fold application. Every $\delta^{2m}f$ has the dimension of $f$, whereas $f''$ has that dimension divided by length squared. The rule must therefore read
\begin{equation}
f''=\frac1{h^2}\sum_{m\ge1}a_m\,\delta^{2m}f ,
\label{form}
\end{equation}
with pure numbers $a_m$; a term proportional to $f$ itself is absent because the rule must give zero for a constant. Since $\delta^2$ is even in $h$, truncation errors on smooth functions contain even powers of $h$. An improvement of the order must come in steps of two or a multiple of two. The design question is how to collect these steps while solving nothing wider than a three-point problem.

\section{A grid on which the solution is smooth}

In hartree atomic units, the radial function $u$ of an electron in a local central potential $V$ obeys
\begin{equation}
-\tfrac12\frac{d^2u}{dr^2}+\left[\frac{l(l+1)}{2r^2}+V\right]u=Eu,\qquad \int_0^\infty u^2\,dr=1 .
\label{radial}
\end{equation}
A uniform grid in $r$ is the obvious choice, but it has a defect at the origin. Take $l=1$ and the Coulomb function $u\propto r^2e^{-r/2}=r^2-r^3/2+r^4/8-\dots$. Its fourth derivative at $r=0$ is $24/8=3$, so the leading discretization error is driven by a source that does not vanish there. The error obeys the radial equation with this source, whose leading operator is $-\frac12d^2/dr^2+1/r^2$. A term $r^2$ cannot balance a constant, because the operator gives $-1+1=0$. The term $r^2\ln r$ can, since
\[
-\tfrac12(2\ln r+3)+\ln r=-\tfrac32 .
\]
The error thus contains a logarithm and is not smooth at the origin, and high differences of it cannot be trusted.

Put $r=e^x$, with $r$ in bohr, and $u=r^{1/2}w$. Since $d/dr=r^{-1}d/dx$,
\begin{align}
\frac{du}{dr}&=r^{-1/2}\left(w'+\tfrac12w\right),\\
\frac{d^2u}{dr^2}&=r^{-3/2}\left(w''+\tfrac12w'-\tfrac12w'-\tfrac14w\right)
=r^{-3/2}\left(w''-\tfrac14w\right),
\end{align}
where primes on $w$ denote $d/dx$. Multiply (\ref{radial}) by $r^{3/2}$ and use $\frac18+\frac12l(l+1)=\frac12(l+\frac12)^2$:
\begin{equation}
Kw\equiv-\tfrac12w''+Uw=EBw,\quad U=\tfrac12(l+\tfrac12)^2+r^2V,\quad B=r^2 .
\label{logeq}
\end{equation}
The normalization becomes $\int r^2w^2\,dx=1$. The troublesome $\ln r$ is now simply $x$, a smooth function of the grid variable.

Near the nucleus $w\propto e^{(l+1/2)x}$. For $l=1$ and $x=-19.5$ this factor is about $2\times10^{-13}$. At the other end, $x=4.5$, the radius is $90$ bohr and the bound states used below have decayed. Values outside the interval can be set to zero when differences are formed. This leaves an error in $w$ of about the size of $w$ at the inner end, some $4\times10^{-14}$ bohr$^{-1}$ for the $2p$ state, which lies well below the errors reported here but would cap the accuracy on much finer grids. A state that has not decayed at an end would need other measures, such as a longer interval, one-sided differences or extrapolated values.

\section{The naive scheme and the size of its error}

Keep the first term of (\ref{form}), with $a_1=1$. The matrix $K_0=-\delta^2/(2h^2)+U$ is tridiagonal and symmetric, and the naive approximation is $K_0w_0=E_0Bw_0$. Taylor expansion gives
\begin{equation}
\frac{\delta^2w}{h^2}=w''+\frac{h^2}{12}w''''+O(h^4),
\end{equation}
so $K_0=K-(h^2/24)\,d^4/dx^4+O(h^4)$ on smooth functions. Write $w_0=w+h^2\varepsilon_0+\dots$ and $E_0=E+h^2\hat\eta_0+\dots$. The terms in $h^2$ are
\begin{equation}
(K-EB)\varepsilon_0=\tfrac1{24}w''''+\hat\eta_0Bw .
\label{first}
\end{equation}
Multiply by $w$ and integrate. The left side vanishes because $K$ is self-adjoint and $Kw=EBw$. Two integrations by parts, whose end terms vanish, then give
\begin{equation}
E_0-E=-\frac{h^2}{24}\int (w'')^2dx+O(h^4).
\label{leading}
\end{equation}
The naive energy is too low at leading order, because three points underestimate the kinetic energy of a curved function.

The Coulomb $2p$ state, with $V=-1/r$ and $E=-\frac18$ hartree, gives a check in closed form. Here $w=r^{3/2}e^{-r/2}/\sqrt{24}$, and with $d/dx=r\,d/dr$
\begin{align}
w'&=\left(\tfrac32-\tfrac r2\right)w,\\
w''&=\left[-\tfrac r2+\left(\tfrac32-\tfrac r2\right)^2\right]w
=\left(\tfrac94-2r+\tfrac{r^2}4\right)w .
\end{align}
The square of the last bracket is $\frac{81}{16}-9r+\frac{41}8r^2-r^3+\frac1{16}r^4$. Since $w^2dx=r^2e^{-r}dr/24$ and $\int_0^\infty r^ne^{-r}dr=n!$,
\begin{equation}
\int(w'')^2dx=\frac1{24}\left(\frac{81}8-54+123-120+45\right)=\frac{11}{64}.
\end{equation}
Equation (\ref{leading}) predicts $(E_0-E)/h^2=-11/1536=-0.00716$ hartree. The value measured at $h=0.08$ is $-0.00717$ hartree.

Now consider what refinement alone would cost. For the screened potential treated below, the naive error at $h=0.08$ is $9.0\times10^{-5}$ hartree, and three correction passes reduce it to $9.6\times10^{-12}$ hartree. By the $h^2$ law, the naive scheme would need a step smaller by $\sqrt{9.0\times10^{-5}/9.6\times10^{-12}}\approx3\times10^3$. That means nearly a million points in place of 299. The division by $h^2$ would also magnify the rounding errors of the second difference.

\section{The missing terms as differences}

Let $D=d/dx$. Taylor's theorem is $f(x\pm h)=e^{\pm hD}f(x)$, so
\begin{equation}
\delta^2=e^{hD}+e^{-hD}-2=\left(2\sinh\tfrac{hD}2\right)^2 .
\end{equation}
We need $y=(hD)^2$ as a series in $s=\delta$. Set $\theta=2\,\mathrm{arsinh}(s/2)$ and $y=\theta^2$. Then $d\theta/ds=(1+s^2/4)^{-1/2}$, and therefore
\begin{equation}
\left(1+\tfrac{s^2}4\right)\left(\frac{dy}{ds}\right)^2=4y .
\end{equation}
Differentiate once more and divide by $2\,dy/ds$:
\begin{equation}
\left(1+\tfrac{s^2}4\right)\frac{d^2y}{ds^2}+\tfrac s4\frac{dy}{ds}=2 .
\end{equation}
Insert $y=\sum a_ms^{2m}$. The constant term gives $a_1=1$. The coefficient of $s^{2m}$ gives
\begin{equation}
(2m+2)(2m+1)a_{m+1}+\left[\tfrac{2m(2m-1)}4+\tfrac{2m}4\right]a_m=0 ,
\end{equation}
where the bracket equals $m^2$. Repeated use of this recursion yields
\begin{equation}
a_m=\frac{2(-1)^{m-1}[(m-1)!]^2}{(2m)!}:\quad 1,\;-\tfrac1{12},\;\tfrac1{90},\;-\tfrac1{560},\;\tfrac1{3150},\dots
\label{coef}
\end{equation}
For a smooth function this is used as a truncated expansion. After the term $\delta^{2M}$, the leading omitted part of $f''$ is $a_{M+1}h^{2M}f^{(2M+2)}$.

One could put these terms into the matrix. The order would rise, but so would the bandwidth, and the three-point solver would be lost. The missing terms are small, however, so an approximate function may suffice to evaluate them. This is deferred correction: take the higher differences from the previous iterate and treat them as a known source. Define
\begin{equation}
C_k=-\frac1{2h^2}\sum_{m=2}^{k+1}a_m\delta^{2m}
\label{ck}
\end{equation}
for pass $k$. The first pass uses $\delta^4$, the second $\delta^4$ and $\delta^6$, and so on.

\section{Why the energy must move with the function}

The simplest way to use the source fails. If the energy is held at $E_0$, the corrected function should satisfy $(K_0-E_0B)w_1=-C_1w_0$. Multiply from the left by $w_0^T$. The left side is zero, but $w_0^TC_1w_0$ is in general not, so there is no solution. The source has a component along the state itself, and only a change of energy can absorb it.

Pass $k$ therefore determines $w_k$ and $E_k$ together:
\begin{equation}
K_0w_k+C_kw_{k-1}=E_kBw_k,\qquad h\,w_0^TBw_k=1 .
\label{pass}
\end{equation}
The second condition fixes the scale and holds for $w_0$ too. The product $E_kw_k$ makes the system nonlinear when both are treated as unknown, and Newton's method can solve it. With current values $w,E$ and residuals $F=K_0w+C_kw_{k-1}-EBw$ and $g=h\,w_0^TBw-1$, one step solves
\begin{equation}
\begin{pmatrix}K_0-EB&-Bw\\ h\,w_0^TB&0\end{pmatrix}
\begin{pmatrix}\Delta w\\ \Delta E\end{pmatrix}
=-\begin{pmatrix}F\\ g\end{pmatrix}.
\label{newton}
\end{equation}
The border removes the singularity. To see this at $w=w_0$, $E=E_0$, set the right side to zero. Projecting the first row on $w_0$ gives $\Delta E=0$. Then $\Delta w$ is a multiple of $w_0$ if the level is nondegenerate, and the second row makes that multiple zero.

The work per Newton step can be kept proportional to the number of points. Solving with $K_0-EB$ alone would be ill-conditioned. Instead choose a point $j$ where $w_0$ is large and set aside equation $j$ and unknown $\Delta w_j$. The other equations read
\begin{equation}
A_{RR}\Delta w_R=-F_R+\Delta E\,(Bw)_R-A_{Rj}\Delta w_j,\quad A=K_0-EB,
\end{equation}
where $R$ denotes all points except $j$. They form two tridiagonal blocks and are solved for three right-hand sides. Equation $j$ and the scale condition then fix $\Delta E$ and $\Delta w_j$. For the lowest state of given $l$, forcing a zero at $j$ raises the lowest level, so $A_{RR}$ is not singular near $E_0$. For an excited state, $j$ must also avoid points where the forced zero leaves a level close to $E$.

Projecting (\ref{pass}) on $w_0$ isolates the energy. Since $w_0^TK_0=E_0w_0^TB$, the scale condition gives
\begin{equation}
E_k=E_0+h\,w_0^TC_kw_{k-1}.
\label{shift}
\end{equation}
This is an identity for the discrete equations, with no expansion in $h$. Its right side contains only known functions, so one may also compute $E_k$ first; pass $k$ is then a linear problem for $w_k$.

\section{Why each pass gains two orders}

Let $w$ now be the sampled exact function, scaled so that $h\,w_0^TBw=1$. It satisfies the equation of pass $k$ up to a defect,
\begin{equation}
K_0w+C_kw-EBw=\tau_k,\qquad
\tau_k=\tfrac12a_{k+2}h^{2k+2}w^{(2k+4)}+\dots ,
\label{defect}
\end{equation}
because $C_k$ omits $-a_{k+2}\delta^{2k+4}/(2h^2)$ and everything beyond. Let $e_k=w_k-w$ and $\eta_k=E_k-E$. Subtract (\ref{defect}) from (\ref{pass}) and use $E_kBw_k-EBw=EBe_k+\eta_kBw_k$:
\begin{equation}
(K_0-EB)e_k-\eta_kBw_k=-\tau_k-C_ke_{k-1},\qquad h\,w_0^TBe_k=0 .
\label{error}
\end{equation}
Two sources drive the new error: the omitted difference and the correction evaluated on the old error.

Suppose $e_{k-1}=h^{2k}\varepsilon_{k-1}(x)+\dots$, with smooth coefficients at this and higher even powers. For $k=1$ this is the naive expansion. Each derivative of a smooth function costs one $h$ when written as a difference, so
\begin{equation}
C_ke_{k-1}=\frac{\delta^4e_{k-1}}{24h^2}+\dots
=\frac{h^{2k+2}}{24}\varepsilon_{k-1}''''+O(h^{2k+4}).
\end{equation}
Both sources are thus of order $h^{2k+2}$. If the bordered inverse is bounded independently of $h$, which requires the level to stay isolated, then $e_k$ and $\eta_k$ are of order $h^{2k+2}$. This is the gain of two.

The new error must also have a smooth expansion, or the next pass could not repeat the argument. Its leading coefficients obey
\begin{equation}
(K-EB)\varepsilon_k-\hat\eta_kBw=-\tfrac12a_{k+2}w^{(2k+4)}-\tfrac1{24}\varepsilon_{k-1}'''' .
\label{hierarchy}
\end{equation}
With smooth $r^2V$ the solution is smooth, and later coefficients follow from equations of the same kind. For a finite number of passes, carry the expansion far enough that its remainder stays negligible even after each division by $h^2$. Smallness alone would not do: an error of size $h^{2k}$ that alternates from point to point has $\delta^4e_{k-1}/h^2$ of order $h^{2k-2}$.

Multiplying (\ref{hierarchy}) by $w$ and integrating gives the energy coefficient
\begin{equation}
\hat\eta_k=\tfrac12a_{k+2}\int w\,w^{(2k+4)}dx+\tfrac1{24}\int w''\varepsilon_{k-1}''\,dx .
\label{etahat}
\end{equation}
The first term is negative, since the integral equals $(-1)^k\int(w^{(k+2)})^2dx$ and $a_{k+2}$ has the sign $(-1)^{k+1}$. The second term records the error of the iterate.

\section{Two shortcuts that do not pay}

Could the first pass use all differences at once and gain more? This removes the first term of (\ref{etahat}) at $k=1$ but not the second. Multiply (\ref{first}) by $\varepsilon_0$ and integrate; the scale condition gives $\int\varepsilon_0Bw\,dx=0$ at leading order. Hence
\begin{equation}
\tfrac1{24}\int w''\varepsilon_0''\,dx=\int\varepsilon_0(K-EB)\varepsilon_0\,dx .
\end{equation}
For the lowest state of given $l$ the right side is positive unless $\varepsilon_0$ vanishes, so an $h^4$ energy error remains. With differences through $\delta^{10}$ in one pass, the observed order is $4.01$. The limit comes from the iterate supplied by the three-point scheme.

The opposite shortcut keeps $\delta^4$ and repeats it. The omitted $\delta^6$ then leaves a defect of order $h^4$, however good the iterate becomes. Three such passes give an observed order of $3.99$. For $w_k$, and for $E_k$ taken from (\ref{shift}), the gain needs both differences high enough for the order sought and an iterate improved by earlier passes. The energy alone can be had sooner. The Rayleigh quotient of a wide-stencil operator is stationary at its eigenvector, so the error of $w_k$ enters it only at order $h^{4k+4}$; the quotient formed from $w_1$ with differences through $\delta^8$ already has an error of order $h^8$.

Repeating a fixed set of differences is a different process. If it converges, $w_k=w_{k-1}$ in (\ref{pass}), and the result solves the corresponding wide-stencil eigenproblem. For a rapidly varying component the kinetic terms dominate. At the shortest grid wavelength $\delta^2=-4$, and the ratio of the correction through $\delta^8$ to the three-point term is
\begin{equation}
\frac4{12}+\frac{16}{90}+\frac{64}{560}\approx0.63 .
\end{equation}
This estimate suggests contraction. If the whole series is kept, the ratio becomes $(\pi^2-4)/4\approx1.47$, because there the exact $(hD)^2$ is $-\pi^2$ while $\delta^2=-4$. Unlimited repetition with ever more differences would then amplify grid-scale noise. The three deferred passes used below stop at $\delta^8$, where the estimated ratio is still below one.

\section{A screened potential}

The test potential, in atomic units, is
\begin{equation}
V(r)=-\frac{1+2e^{-r/d}}r,\qquad d=1\ \text{bohr}.
\end{equation}
An electron sees charge 3 near the centre and charge 1 far away. This is a model, not a particular atom. The lowest $l=1$ level was found separately by diagonalization in a Laguerre basis:
\[
E=-0.20586904273\ \text{hartree}=-5.60198\ \text{eV}.
\]
Enlarging the basis from 35 to 45 functions changes it by about $2\times10^{-15}$ hartree. The energy errors relative to this reference, in hartree, are as follows.

\begin{center}
\begin{tabular}{cccc}
pass & $h=0.16$ & $h=0.08$ & order\\
0 & $-3.605\times10^{-4}$ & $-8.989\times10^{-5}$ & 2.00\\
1 & $-2.068\times10^{-6}$ & $-1.292\times10^{-7}$ & 4.00\\
2 & $-8.402\times10^{-8}$ & $-1.336\times10^{-9}$ & 5.97\\
3 & $-2.333\times10^{-9}$ & $-9.584\times10^{-12}$ & 7.93
\end{tabular}
\end{center}

The last digit of the smallest entry is at the level of double-precision rounding, about $2\times10^{-15}$ hartree, and is not significant. The order is the base-two logarithm of the error ratio. For pass 3 the ratio is $2.333\times10^{-9}/9.584\times10^{-12}\approx243$, close to $2^8=256$. Equation (\ref{shift}) can be followed directly at $h=0.08$: the third shift is $8.989019\times10^{-5}$ hartree, and
\[
-0.20595893293+0.00008989019=-0.20586904274\ \text{hartree}.
\]

The wave function was checked on the Coulomb $2p$ state, with both functions normalized to one. At $h=0.08$ the largest error in $w$ falls from $1.5\times10^{-4}$ to $4.8\times10^{-10}$ bohr$^{-1}$ in three passes. The observed orders are $2.01$, $4.01$, $5.91$ and $7.73$. The last lies furthest below its limit. Higher powers of $h$ at the coarser step are a likely cause, but two steps cannot establish this.

At $h=0.16$, sixty passes with the fixed set through $\delta^8$ give $-0.20586904628$ hartree, in agreement with direct solution of the nine-point problem. This lies $3.55\times10^{-9}$ hartree below the reference, while the third deferred pass lies $2.3\times10^{-9}$ below it. Iterating to convergence buys no accuracy here, because the omitted $\delta^{10}$ sets the order.

\section{A kink stops the gain}

Replace the Coulomb potential by $V=-1/\max(r,R)$, with $R=e^{1/2}\approx1.65$ bohr on a grid point $x_c$. Then $r^2V$ is continuous, but its $x$ derivative jumps from $-2R$ to $-R$. Since $w''=2(U-Er^2)w$, the third derivative of $w$ jumps by $J=2Rw(x_c)$. Near $x_c$ the nonsmooth part of $w$ is $q=J|x-x_c|^3/12$.

Projecting (\ref{error}) on $w_0$ gives $\eta_k=h\,w_0^T(\tau_k+C_ke_{k-1})$. The defect $\tau_k$ is $-\frac12$ times the error of the difference formula for $w''$, so we sum that error over the points near the kink:
\begin{itemize}
\item At $x_c$, $\delta^2q/h^2=hJ/6$ while $q''=0$. Elsewhere the three-point formula is correct for a cubic. The sum times $h$ is $h^2J/6$.
\item The sum of $\delta^4q$ telescopes to the change in the third difference, $h^3J$. With $a_2=-\frac1{12}$ and the factor $h/h^2$, it contributes $-h^2J/12$.
\item The sums of $\delta^6q$ and higher differences vanish, because fifth and higher differences of a cubic are zero on either side.
\end{itemize}
The total is $h^2J/12$. The old error does not cancel it. Since $C_k$ is symmetric, that term equals $h\,(C_kw_0)^Te_{k-1}$. Here $C_kw_0$ is of order $h^2$ away from $x_c$ and of order $h$ at a fixed number of points next to it, while $e_{k-1}$ is of order $h^2$, so the term is of order $h^4$. For $k\ge1$ the leading energy error is therefore
\begin{equation}
\eta_k\simeq-\tfrac12w(x_c)\frac{h^2J}{12}=-\frac{h^2R\,w(x_c)^2}{12}.
\end{equation}
It remains of order two, whatever the number of passes. The observed order after three passes, from successive energy changes at $h=0.16$, $0.08$ and $0.04$, is $1.99$. A possible remedy, not tested here, is to treat separate smooth pieces joined by matching conditions, with differences that do not cross the join.

\section*{Numbers as computed}
\begin{verbatim}
angular momentum l: 1
extra core charge: 2.0 e
screening length: 1.0 bohr
range of x: -19.5 to 4.5
interior points: 149 and 299
reference energy: -0.20586904273 hartree
reference energy: -5.601982 eV
change, basis 35 to 45: 2.1e-15 hartree
h=0.16 pass 0: E=-0.20622951015, error=-3.605e-04 hartree
h=0.16 pass 1: E=-0.20587111049, error=-2.068e-06 hartree
h=0.16 pass 2: E=-0.20586912675, error=-8.402e-08 hartree
h=0.16 pass 3: E=-0.20586904506, error=-2.333e-09 hartree
h=0.08 pass 0: E=-0.20595893293, error=-8.989e-05 hartree
h=0.08 pass 1: E=-0.20586917190, error=-1.292e-07 hartree
h=0.08 pass 2: E=-0.20586904406, error=-1.336e-09 hartree
h=0.08 pass 3: E=-0.20586904274, error=-9.584e-12 hartree
h=0.08 pass 1 shift from E0: 8.976103e-05 hartree
h=0.08 pass 2 shift from E0: 8.988887e-05 hartree
h=0.08 pass 3 shift from E0: 8.989019e-05 hartree
pass 0 observed energy order: 2.004
pass 1 observed energy order: 4.001
pass 2 observed energy order: 5.974
pass 3 observed energy order: 7.927
2p pass 0 max w error: 5.96e-04, 1.48e-04 bohr^-1; order 2.010
2p pass 1 max w error: 8.81e-06, 5.47e-07 bohr^-1; order 4.009
2p pass 2 max w error: 1.07e-06, 1.79e-08 bohr^-1; order 5.907
2p pass 3 max w error: 1.03e-07, 4.84e-10 bohr^-1; order 7.728
2p integral of (w'')^2: 11/64 = 0.171875 bohr^-2
2p predicted (E0-E)/h^2: -0.007161 hartree
2p measured (E0-E)/h^2: -0.007169 hartree
order, delta^4 only, 3 passes: 3.986
order, through delta^10, 1 pass: 4.014
kink radius: 1.6487 bohr
order with kink, 3 passes: 1.990
nine-point direct energy, h=0.16: -0.20586904628 hartree
60 repeated passes, h=0.16: -0.20586904628 hartree
their difference: 8.3e-16 hartree
\end{verbatim}
